# Apparent Mobility of an Anisotropic Rubrene Channel: Long Bars and Short Channels, part 2

A thin sheet of rubrene carries holes with mobility \(\mu_b\) along its fast axis b and \(\mu_a\) along the perpendicular axis a; in the example \(\mu_b=15\) and \(\mu_a=5\) cm²/Vs. What mobility does a rectangular transistor channel show when its source–drain direction \(x\) makes the angle \(\theta\) with b? The length along \(x\) is \(L\), the width along \(y\) is \(W\). The mobility tensor \(\mu\) has the components

\[
\begin{aligned}
\mu_{xx}&=\mu_b\cos^2\theta+\mu_a\sin^2\theta,\\
\mu_{yy}&=\mu_b\sin^2\theta+\mu_a\cos^2\theta,\\
\mu_{xy}&=-(\mu_b-\mu_a)\sin\theta\cos\theta .
\end{aligned}
\]

Its inverse is \(\rho=\mu^{-1}\), and \(m=\sqrt{\mu_a\mu_b}\). Subscripts on \(f\) denote derivatives.

Voltages are magnitudes: \(V\) is the potential drop from the source, \(V_D\) its value at the drain, \(V_{ov}\) the gate overdrive. \(C\) is the gate capacitance per unit area. The gradual-channel approximation requires the potential to vary over distances much larger than the dielectric thickness. With \(u=V_{ov}V-V^2/2\), equal to \(U_D\) at the drain, and \(u=U_Df\), ideal (equipotential, full-width) contacts and insulating side edges give

\[
\nabla\cdot(\mu\nabla f)=0,\qquad f(0,y)=0,\quad f(L,y)=1,\qquad
(\mu\nabla f)_y=0\ \text{at}\ y=0,W .
\]

The apparent mobility \(\mu_{app}\) is defined from the current \(I\) by

\[
I=C\,\mu_{app}\,\frac WL\left(V_{ov}V_D-\frac{V_D^2}{2}\right),
\]

and \(G=(W/L)\mu_{app}\). Its limits are

\[
\mu_{app}\to\mu_{xx}=\mu_b\cos^2\theta+\mu_a\sin^2\theta\qquad(L/W\to0),
\]

\[
\frac1{\mu_{app}}\to\rho_{xx}=\frac{\cos^2\theta}{\mu_b}+\frac{\sin^2\theta}{\mu_a}\qquad(L/W\to\infty).
\]

The second is the long-bar law. For every \(L/W\), \(\frac1{\rho_{xx}}\le\mu_{app}\le\mu_{xx}\).

Three earlier results return in the computed output. Far from the contacts of a long bar, the field components obey \(E_y/E_x=-\mu_{xy}/\mu_{yy}\), which is 0.5 at 45°. The ratio of the short to the long limit is largest at 45° (1.33), their difference at 37.2° (2.68 cm²/Vs). The original nonlinear equation, solved for a square at 45° with \(V_{ov}=20\) V and \(V_D=12\) V, gives 8.66 cm²/Vs.

## Channels of finite shape and a rubrene example

The channel has length \(L\) along \(x\), width \(W\) along \(y\), and makes the angle \(\theta\) with the fast axis b. Its mobility tensor \(\mu\) has determinant \(m^2=\mu_a\mu_b\) and inverse \(\rho\), with \(\rho_{xx}=\mu_{yy}/m^2\), \(\rho_{yy}=\mu_{xx}/m^2\) and \(\rho_{xy}=-\mu_{xy}/m^2\). The scaled potential \(f\) obeys \(\nabla\cdot(\mu\nabla f)=0\), is 0 at the source and 1 at the drain, and drives no current through the side edges. The quantity \(G=(W/L)\mu_{app}=\int\nabla f\cdot\mu\nabla f\,dA\) is the conductance divided by the sheet charge. The apparent mobility tends to \(1/\rho_{xx}\) for long bars and to \(\mu_{xx}\) for short channels, and lies between these values for every shape. It remains to find how long or how short a channel must be.

The two limits are connected by an exact relation. Because \(\mu\nabla f\) has no divergence, it can be written with a stream function \(\psi\) as \(\mu\nabla f=(\psi_y,-\psi_x)\). Multiplying by \(\rho\) gives

\[
f_x=\rho_{xx}\psi_y-\rho_{xy}\psi_x=\frac{\mu_{yy}\psi_y+\mu_{xy}\psi_x}{m^2},\qquad
f_y=\rho_{xy}\psi_y-\rho_{yy}\psi_x=-\frac{\mu_{xy}\psi_y+\mu_{xx}\psi_x}{m^2}.
\]

Since \(\partial_yf_x=\partial_xf_y\), it follows that

\[
\mu_{xx}\psi_{xx}+2\mu_{xy}\psi_{xy}+\mu_{yy}\psi_{yy}=0 ,
\]

which is the equation that \(f\) obeys. The boundary conditions have changed places. On the side edges no current crosses, so \(\psi_x=0\) and \(\psi\) is constant: 0 at \(y=0\) and \(G\) at \(y=W\), because \(\int_0^W\psi_y\,dy\) is the total current. On the contacts \(f_y=0\), which by the second formula says \((\mu\nabla\psi)_x=0\). Thus \(\psi/G\) is the potential of the same rectangle with its contacts moved to the former side edges. The conductance of that device is

\[
G'=\frac1G\int_0^L(\mu_{xy}\psi_x+\mu_{yy}\psi_y)\,dx=\frac{m^2}{G}\int_0^Lf_x\,dx=\frac{m^2}{G}.
\]

The exchanged device has length \(W\), width \(L\) and current along \(y\), at the angle \(\theta+90^\circ\) from b. With \(G=(W/L)\mu_{app}\) and \(G'=(L/W)\mu'_{app}\), the shape factors cancel:

\[
\mu_{app}(L,W,\theta)\;\mu_{app}(W,L,\theta+90^\circ)=\mu_a\mu_b .
\]

Solving both devices numerically for \(L/W=0.7\) and \(\theta=30^\circ\) reproduces this product with a relative error of \(2\times10^{-5}\).

A square at 45° can now be solved without further work. Its partner is a square at 135°. Reflection in the b axis turns 135° into −135°, which is the same line as 45°, so both factors are equal and \(\mu_{app}=\sqrt{\mu_a\mu_b}=8.66\) cm²/Vs. The numerical solution gives 8.6604 cm²/Vs, and it shifts by \(3\times10^{-4}\) cm²/Vs when the basis grows from 18 to 28 functions per axis.

For other shapes, the anisotropy can be removed by a change of coordinates. Let \(\mathbf r'=A\mathbf r\) with \(A=\sqrt m\,\mu^{-1/2}\). Since \(\det\mu^{-1/2}=1/m\), we have \(\det A=1\), and areas are preserved. Gradients transform as \(\nabla=A\nabla'\), because \(A\) is symmetric, so

\[
\nabla f\cdot\mu\nabla f=\nabla'f\cdot A\mu A\nabla'f=m\,|\nabla'f|^2 .
\]

The new sheet is isotropic with mobility \(m\), while the rectangle has become a parallelogram. Scalar products of the transformed vectors contain \(A^2=m\rho\). The insulating sides therefore have length \(\ell=L\sqrt{m\rho_{xx}}\), and the angle \(\pi\alpha\) between the images of \(\hat x\) and \(\hat y\) obeys

\[
\cos\pi\alpha=\frac{\rho_{xy}}{\sqrt{\rho_{xx}\rho_{yy}}} .
\]

The area is still \(LW\), so the distance between the insulating sides is \(h=LW/\ell=W/\sqrt{m\rho_{xx}}\), and

\[
\frac{\ell}{h}=m\rho_{xx}\frac LW .
\]

If the current were uniform throughout, the resistance would be \(\ell/h\) squares of the isotropic sheet, which reproduces the long-bar law. The slanted contacts change this by an amount that can be found from one end of a half-infinite strip.

Scale the strip so that its height is \(\pi\), and map the upper half of a complex \(z\) plane onto it by

\[
\frac{dw}{dz}=(z-1)^{\alpha-1}(z+1)^{-\alpha}.
\]

The exponents produce a lower corner of angle \(\pi\alpha\) at \(z=1\) and an upper corner of angle \(\pi(1-\alpha)\) at \(z=-1\). The contact is the image of \(-1<z<1\). At large \(|z|\) the right side tends to \(1/z\), so going from the positive to the negative real axis changes \(w\) by \(i\pi\), which is the required height. A second map, \(z=\cosh\zeta\), takes the same half plane to a strip with a perpendicular end at \(\mathrm{Re}\,\zeta=0\). There the potential is proportional to \(\mathrm{Re}\,\zeta\): it vanishes on the contact and drives no current through the sides. Conformal maps preserve Laplace's equation and these boundary conditions, so \(\mathrm{Re}\,\zeta\) is also the potential in the slanted strip. We need its relation to distance, far from the end.

Along the lower side put \(z=1+2s\). All factors of 2 cancel, and the distance from the lower corner is

\[
d_{low}=\int_0^Ss^{\alpha-1}(1+s)^{-\alpha}ds,\qquad S=\frac{z-1}2 .
\]

For large \(S\) this is \(\ln S+c\), where

\[
c=\int_0^\infty\left[s^{\alpha-1}(1+s)^{-\alpha}-\frac1{1+s}\right]ds .
\]

The integral converges. To evaluate it, insert a factor \((1+s)^{-\varepsilon}\) and let \(\varepsilon\to0\) at the end. The first term becomes a beta function and the second gives \(1/\varepsilon\):

\[
c=\lim_{\varepsilon\to0}\left[\frac{\Gamma(\alpha)\Gamma(\varepsilon)}{\Gamma(\alpha+\varepsilon)}-\frac1\varepsilon\right].
\]

With \(\Gamma(\varepsilon)=1/\varepsilon-\gamma+\dots\) and \(\Gamma(\alpha)/\Gamma(\alpha+\varepsilon)=1-\varepsilon\Psi(\alpha)+\dots\), where \(\gamma\) is Euler's constant and \(\Psi\) is the digamma function, the result is \(c=-\gamma-\Psi(\alpha)\). At large \(z\), \(\ln S\to\ln(z/2)\), while \(\zeta\to\ln(2z)=\ln(z/2)+2\ln2\). Hence

\[
\mathrm{Re}\,\zeta=d_{low}+2\ln2+\gamma+\Psi(\alpha).
\]

The upper side is the mirror image, with \(\alpha\) replaced by \(1-\alpha\). On a vertical line far from the end \(\mathrm{Re}\,\zeta\) has one value, so the two expressions may be averaged. The mean of the distances from the two corners is the distance \(d\) from the midpoint of the contact:

\[
\mathrm{Re}\,\zeta=d-\kappa,\qquad
\kappa=-\left[2\ln2+\gamma+\frac{\Psi(\alpha)+\Psi(1-\alpha)}2\right].
\]

Because \(\Psi(1/2)=-\gamma-2\ln2\) and \(\Psi\) is concave for positive argument, \(\kappa\ge0\), with \(\kappa=0\) for a perpendicular contact. A slanted contact shortens the electrical length.

In a strip of height \(\pi\), the length \(\kappa\) amounts to \(\kappa/\pi\) squares. Both ends have the same shape after a half turn, and the contact midpoints are \(\ell\) apart, so a long channel has \(\ell/h-2\kappa/\pi\) squares. The disturbances from the two ends overlap by an amount that falls exponentially with \(\ell/h\), and this overlap is neglected. Then \(1/G=L/(W\mu_{app})=(\ell/h-2\kappa/\pi)/m\), or

\[
\frac1{\mu_{app}}\simeq\rho_{xx}-\frac{2\kappa}{\pi m}\frac WL\qquad\text{(long bar)}.
\]

The exchange relation supplies the short channel. Its partner has \(\rho_{yy}\) in place of \(\rho_{xx}\), \(W/L\) inverted, and \(\alpha\) replaced by \(1-\alpha\), which leaves \(\kappa\) unchanged. Multiplying the partner's inverse mobility by \(m^2\) and using \(m^2\rho_{yy}=\mu_{xx}\) gives

\[
\mu_{app}\simeq\mu_{xx}-\frac{2\kappa m}{\pi}\frac LW\qquad\text{(short channel)}.
\]

For \(\mu_b=15\), \(\mu_a=5\) cm²/Vs and 45°, \(\rho_{xx}=\rho_{yy}=2/15\) and \(\rho_{xy}=1/15\) Vs/cm². Thus \(\cos\pi\alpha=1/2\), the corner angle is 60°, and \(\kappa=0.2616\). With mobilities in cm²/Vs, the two formulas read

\[
\frac1{\mu_{app}}\simeq0.1333-0.0192\,\frac WL,\qquad
\mu_{app}\simeq10-1.44\,\frac LW .
\]

At \(L/W=10\) and 3 the first gives 7.610 and 7.879 cm²/Vs; at 0.1 and 0.3 the second gives 9.856 and 9.567 cm²/Vs. The two-dimensional solution agrees in every printed digit. For the square the formulas give 8.764 and 8.558 cm²/Vs, each about 1.2 % from the exact 8.660. To bring the end correction of \(1/\mu_{app}\) down to 1 % of \(\rho_{xx}\) at this angle and anisotropy, a bar needs \(L/W=0.0192/(0.01\times0.1333)\approx14\).

Now put this crystal on 300 nm of SiO₂ with relative permittivity 3.9. The gate capacitance is 11.51 nF/cm². With 20 V overdrive and 1 V on the drain, \(V_{ov}V_D-V_D^2/2=19.5\) V². A bar of 1000 µm × 100 µm (length × width) at 45° carries

\[
I=7.610\times11.51\times10^{-9}\times0.1\times19.5\ \text{A}=0.171\ \mu\text{A},
\]

and a channel of 100 µm × 1000 µm carries 22.1 µA, from \(\mu_{app}=9.856\) cm²/Vs and \(W/L=10\). In an isotropic sheet the currents would differ by a factor of 100; here they differ by about 130.

Contact resistance can hide this effect. Let \(R_c\) be the resistance of both contacts together multiplied by the width. At small drain bias, adding it in series gives the estimate

\[
\frac1{\mu_{meas}}\simeq\frac1{\mu_{app}}+\frac{CV_{ov}R_c}{L} .
\]

For a rough \(R_c=1000\) Ω cm, the last term is 0.0230 Vs/cm² in the short channel and a tenth of that in the bar. The estimates are 8.03 and 7.48 cm²/Vs. A two-dimensional solution with resistive contacts gives 8.00 and 7.45 cm²/Vs. These values lie lower for a definite reason: the true current minimises the sum of sheet and contact dissipation, and this minimum cannot be less than the sum of the separate minima, which is the series estimate. The ratio of the two devices has dropped from 1.30 to 1.07.

The end correction also affects the extraction of \(R_c\) from bars of different length at fixed width. For ideal contacts the long-bar formula gives the resistance

\[
R=\frac{1}{CV_{ov}}\left(\rho_{xx}\frac LW-\frac{2\kappa}{\pi m}\right),
\]

so a straight line through \(R\) against \(L\) has a negative intercept. For \(W=100\) µm it corresponds to \(0.0192\times0.01/(2.30\times10^{-7})\approx835\) Ω cm, comparable to the assumed contact resistance. Resistive contacts alter the current near the ends, so this number should not simply be added to a measured intercept.

The mobilities used here are rough values for good single-crystal rubrene transistors, and samples vary. They also depend on the gate dielectric: values of this size are typical of vacuum-gap or low-permittivity gates, and a crystal on bare SiO₂ usually shows less, so the currents above are illustrative. The assumption of ideal contacts matters: with the resistance assumed above, the short-channel value falls by 19 %. Three further errors, estimated here, are each smaller than the 30 % difference between the two shapes, but not negligible beside it. Turning the short-channel device from 45° to 40° raises its limiting value by 0.87 cm²/Vs, and a threshold error of 1 V changes the mobility by 5 %. Warming from 300 to 310 K lowers it by 4.8 % if \(\mu\propto T^{-1.5}\), an assumed law. A comparison of shapes therefore needs the same crystal quality, angle, overdrive and temperature, with the contact resistance removed.

The continuum description itself is on safer ground. The shorter channel is 333 times longer than the oxide is thick, as the gradual-channel approximation requires. The exception is the immediate neighbourhood of the corners. At the two corners that are obtuse (120°) in the mapped channel the field of ideal contacts grows as \(r^{-1/4}\) with distance \(r\) from the corner, and reaches about four times the mean field at 300 nm; the region concerned is too small to affect the current. With a free-electron mass, assumed for the estimate, the mean free path along b is 0.8 nm. This is about one lattice spacing, so the picture of free flight between collisions is at its limit and the number is only an order of magnitude, but it is far below the channel dimensions. The gate field is 0.67 MV/cm, well under the rough 10 MV/cm at which good SiO₂ breaks down. The hole density, \(1.4\times10^{12}\) cm⁻², is about 0.13 of the thermal density of states for the same mass, so degeneracy is weak.

If the mobility depends on density through a common factor \(s(V)\) multiplying both principal values, the geometry is unaffected: \(u\) is replaced by \(\int(V_{ov}-V)s(V)\,dV\), and \(f\) obeys the same equation. If the ratio \(\mu_b/\mu_a\) itself changes with density, the formulas still hold at small drain bias, where the density is nearly uniform, with the mobilities taken at that density. At larger drain bias the tensor varies from place to place and they no longer apply. If the crystal and gate extend sideways beyond the contacts, current can spread outside the rectangle. The long-bar law and the end corrections then fail. The short-channel limit survives, because the share of the current that flows beside the contacts vanishes as \(L/W\to0\), but it is approached slowly and from above. For contacts \(W/2\) deep on a crystal that extends \(2W\) beyond them, the apparent mobility at 45° is about 12 cm²/Vs at \(L/W=0.1\) and still about 10.8 cm²/Vs at \(L/W=0.03\). The bound \(\mu_{app}\le\mu_{xx}\) holds only for a channel with insulating side edges. The values for the other angles are in the numerical output that follows; their last printed digit may be off by one.

## Computed results

```
mu_b, mu_a (rough inputs): 15.0, 5.0 cm2/Vs
angle(deg) | long limit | bar L/W=10 | channel L/W=0.1 | short limit (cm2/Vs)
  0 | 15.000 | 15.000 | 15.000 | 15.000
 15 | 13.228 | 13.318 | 14.292 | 14.330
 30 | 10.000 | 10.149 | 12.390 | 12.500
 45 | 7.500 | 7.610 | 9.856 | 10.000
 60 | 6.000 | 6.054 | 7.390 | 7.500
 75 | 5.234 | 5.248 | 5.632 | 5.670
 90 | 5.000 | 5.000 | 5.000 | 5.000
corner angle of mapped channel at 45 deg: 60.00 deg
end constant kappa at 45 deg: 0.2616
45 deg: L/W | 2D solution | end-corrected formula (cm2/Vs)
0.1 | 9.856 | 9.856 (short)
0.3 | 9.567 | 9.567 (short)
1.0 | 8.660 | 8.558 (short), 8.764 (long)
3.0 | 7.879 | 7.879 (long)
10.0 | 7.610 | 7.610 (long)
L/W for 1 % end correction of 1/mu_app at 45 deg: 14.4
geometric mean sqrt(mu_a mu_b): 8.6603 cm2/Vs
square at 45 deg, 18 and 28 functions per axis: 8.66065, 8.66036 cm2/Vs
basis shift, 18 to 28 functions: -2.8e-04 cm2/Vs
relative error of duality product (30 deg, L/W=0.7): 1.7e-05
square from nonlinear channel, VD/Vov=0.6: 8.6615 cm2/Vs
Ey/Ex at centre, L/W=10: 0.5000; formula 0.5000
Ey/Ex at centre, L/W=0.1: 0.0000
largest ratio short/long limit: 1.3333 at 45 deg
largest difference of limits: 2.679 cm2/Vs at 37.23 deg
oxide 300 nm, eps_r 3.9, overdrive 20 V, drain 1 V
gate capacitance: 11.51 nF/cm2
hole density at source: 1.44e+12 cm^-2
contact resistance input (rough, both contacts): 1000 ohm cm
long bar: L 1000 um, W 100 um, mu_app 7.610 cm2/Vs, I 0.171 uA
  with contacts: 2D 7.453, series estimate 7.479 cm2/Vs
short channel: L 100 um, W 1000 um, mu_app 9.856 cm2/Vs, I 22.122 uA
  with contacts: 2D 8.001, series estimate 8.033 cm2/Vs
short limit change for 5 deg misalignment (45 to 40): 0.868 cm2/Vs
relative mobility error for 1 V threshold error: 5.0 %
mobility change, 300 to 310 K, if mu ~ T^-1.5 (assumed): -4.8 %
mean free path along b (free-electron mass assumed): 0.81 nm
hole density / thermal density of states (same mass): 0.133
gate field in oxide: 0.667 MV/cm
shortest channel length / oxide thickness: 333
```
